# A straight Poole-Frenkel plot and the permittivity hidden in its slope: verification in Python

```python
"""
Result under test: a straight plot of ln(J/E) against sqrt(E) does not prove
classical Poole-Frenkel (PF) emission. Its slope m gives an apparent relative
permittivity eps_app = q^3 / (pi eps0 (m kT)^2). Classical PF emission needs
eps_app = r^2 eps_hf with 1 <= r <= 2 (away from trap exhaustion), and
eps_app must not fall with field. Both conditions assume a one-dimensional
barrier of an isolated well, constant eps_hf and mobility, and contacts that
supply the neutral carrier density. Hopping and Schottky currents can look
straight; hopping can even be tuned to return the right permittivity.
Symbols: J current density, E field, T temperature, k Boltzmann constant,
q elementary charge, r occupation factor, eps_hf high-frequency permittivity.
Internal units: energy eV, length nm, field V/nm (1 V/nm = 10 MV/cm).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

K_B = const.k / const.e                                   # eV/K
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # V nm

# Rough values in the regime of HfO2 test capacitors
EPS_INF, EPS_STATIC = 4.0, 20.0
TEMP, TEMP_COOL = 400.0, 300.0
THICKNESS = 30.0            # nm
TRAP_DEPTH = 1.0            # eV
HOP_BARRIER = 0.5           # eV
HOP_SPACING = 2.5           # nm
DONORS = 5e18               # cm^-3
MASS_LIGHT, MASS_HEAVY = 0.2, 0.8   # electron masses
PHONON = 0.030              # eV, taken as the longitudinal mode
BREAKDOWN = 4.0             # MV/cm
KT = K_B * TEMP
WELL = COULOMB / EPS_INF    # eV nm, strength of the Coulomb well
BETA = np.sqrt(4 * COULOMB / EPS_INF)   # eV (V/nm)^-1/2
fields = np.linspace(0.05, 0.10, 21)


def fit_eps(field, ln_current, temp=TEMP):
    """Straight-line fit on PF axes: slope, R^2, apparent permittivity."""
    root = np.sqrt(field)
    y = ln_current - np.log(field)
    slope, intercept = np.polyfit(root, y, 1)
    residual = y - slope * root - intercept
    r_squared = 1 - np.sum(residual**2) / np.sum((y - y.mean())**2)
    return slope, r_squared, 4 * COULOMB / (slope * K_B * temp)**2


def analyse(ln_current, temp=TEMP):
    """Full-window fit, then permittivity of lower and upper half windows."""
    slope, r_squared, eps = fit_eps(fields, ln_current, temp)
    low = fit_eps(fields[:11], ln_current[:11], temp)[2]
    high = fit_eps(fields[10:], ln_current[10:], temp)[2]
    return slope, r_squared, eps, low, high


def numerical_lowering(strength, field):
    """Barrier lowering found by maximizing -strength/x - field*x."""
    best = minimize_scalar(
        lambda u: strength * np.exp(-u) + field * np.exp(u),
        bounds=(np.log(0.01), np.log(100.0)), method="bounded",
        options={"xatol": 1e-10})
    return best.fun, np.exp(best.x)


# Coulomb well and image-force barrier, from their potentials
image_energy = quad(lambda x: WELL / (2 * x)**2, 1.7, np.inf)[0]
image_strength = image_energy * 1.7
pf_lowering = np.array([numerical_lowering(WELL, f)[0] for f in fields])
sch_lowering = np.array(
    [numerical_lowering(image_strength, f)[0] for f in fields])
assert np.allclose(pf_lowering, BETA * np.sqrt(fields), rtol=1e-8)
assert np.allclose(sch_lowering, BETA * np.sqrt(fields) / 2, rtol=1e-7)
top_radius = np.sqrt(WELL / fields)
assert abs(numerical_lowering(WELL, fields[0])[1] / top_radius[0] - 1) < 1e-5

# Occupation of the traps: charge neutrality with Fermi statistics.
# This assumes contacts that supply the neutral carrier density; otherwise
# the contact supply largely sets the current in so thin a film.
band_density = 2 * (2 * np.pi * MASS_LIGHT * const.m_e * const.k * TEMP
                    / const.h**2)**1.5 * 1e-6             # cm^-3


def ln_carriers(depth, donors, acceptors):
    def charge(mu):
        ionised = donors / (1 + 2 * np.exp((mu + depth) / KT))
        return band_density * np.exp(mu / KT) + acceptors - ionised
    mu = brentq(charge, -depth - 1.0, 0.0, xtol=1e-15, rtol=1e-14)
    return np.log(band_density) + mu / KT


for depth, donors, acceptors in [(0.7, DONORS, 0.0), (0.7, DONORS, 2e14),
                                 (0.7, DONORS, 1e18), (0.05, 1e17, 0.0)]:
    step = 1e-4
    change = (ln_carriers(depth + step, donors, acceptors)
              - ln_carriers(depth - step, donors, acceptors)) / (2 * step)
    r_numeric = -1 / (KT * change)
    n = np.exp(ln_carriers(depth, donors, acceptors))
    r_formula = 1 + n / (acceptors + n) + n / (donors - acceptors - n)
    assert abs(r_numeric / r_formula - 1) < 1e-4
    if depth < 0.1:
        assert r_numeric > 2.1      # exhaustion leaves the range 1 to 2

pf_cases = {}
carrier_peak = 0.0
for name, acceptors in [("PF compensated", 1e18), ("PF partly comp.", 2e14),
                        ("PF uncompensated", 0.0)]:
    ln_n = np.array([ln_carriers(TRAP_DEPTH - d, DONORS, acceptors)
                     for d in pf_lowering])
    carrier_peak = max(carrier_peak, np.exp(ln_n.max()))
    pf_cases[name] = analyse(np.log(fields) + ln_n)
assert abs(pf_cases["PF compensated"][2] / EPS_INF - 1) < 1e-3
assert abs(pf_cases["PF uncompensated"][2] / (4 * EPS_INF) - 1) < 1e-2
partly = pf_cases["PF partly comp."]
assert EPS_INF < partly[2] < 4 * EPS_INF and partly[4] > partly[3]

# Hopping drift from time evolution of a chain of sites
sites, x_test, duration = 121, 1.3, 4.0
generator = np.zeros((sites, sites))
for i in range(sites - 1):
    generator[i + 1, i] += np.exp(x_test)
    generator[i, i] -= np.exp(x_test)
    generator[i, i + 1] += np.exp(-x_test)
    generator[i + 1, i + 1] -= np.exp(-x_test)
start = np.zeros(sites)
start[40] = 1.0
final = expm(generator * duration) @ start
drift = (final @ np.arange(sites) - 40) / duration
assert abs(drift / (2 * np.sinh(x_test)) - 1) < 1e-6


def ln_hop(field, spacing, temp=TEMP):
    return np.log(np.sinh(spacing * field / (2 * K_B * temp)))


# Local slope of hopping on PF axes, and the fall of eps_app with field
wide = np.geomspace(0.003, 0.5, 60)
h = 1e-4
log_rise = (ln_hop(wide * np.exp(h), HOP_SPACING)
            - ln_hop(wide * np.exp(-h), HOP_SPACING)) / (2 * h) - 1
local_slope = 2 * log_rise / np.sqrt(wide)
x = HOP_SPACING * wide / (2 * KT)
assert np.allclose(local_slope, 2 * (x / np.tanh(x) - 1) / np.sqrt(wide),
                   rtol=1e-5)
local_eps = 4 * COULOMB / (local_slope * KT)**2
assert np.all(np.diff(wide * local_eps) < 0)

hop = analyse(ln_hop(fields, HOP_SPACING))
schottky = analyse(sch_lowering / KT)
mean_root = np.sqrt(fields).mean()
assert abs(schottky[0] / (BETA / (2 * KT) - 2 / mean_root) - 1) < 0.03
tuned_spacing = brentq(
    lambda a: fit_eps(fields, ln_hop(fields, a))[2] - EPS_INF, 3.0, 9.0)
tuned = analyse(ln_hop(fields, tuned_spacing))
tuned_cool = analyse(ln_hop(fields, tuned_spacing, TEMP_COOL), TEMP_COOL)
for impostor in (hop, schottky, tuned):
    assert impostor[1] > 0.98

# Drift between half windows, each mechanism against its own law:
# hopping falls at least as fast as 1/E, Schottky follows its local slope
field_ratio = fields[10:].mean() / fields[:11].mean()
for hopping_case in (hop, tuned):
    assert hopping_case[3] / hopping_case[4] > field_ratio
slope_low = BETA / (2 * KT) - 2 / np.sqrt(fields[:11]).mean()
slope_high = BETA / (2 * KT) - 2 / np.sqrt(fields[10:]).mean()
schottky_fall = (slope_high / slope_low)**2
assert schottky[3] > schottky[4]
assert abs(schottky[3] / schottky[4] / schottky_fall - 1) < 0.02

# Neglected: emission in all directions (average over the sphere)
angular = np.array([
    0.5 + 0.5 * quad(lambda c: np.exp(d / KT * np.sqrt(c)), 0, 1)[0]
    for d in pf_lowering])
b = pf_lowering / KT
assert np.allclose(angular, 0.5 + (1 + (b - 1) * np.exp(b)) / b**2, rtol=1e-6)
sphere = analyse(np.log(fields) + np.log(angular))
assert sphere[2] > EPS_INF
upper_sphere = 4 * sphere[2]
assert hop[2] > upper_sphere and schottky[2] > upper_sphere

# Neglected: thermally assisted tunnelling through the Coulomb barrier
nodes, weights = np.polynomial.legendre.leggauss(60)
theta, theta_weights = nodes * np.pi / 2, weights * np.pi / 2


def wkb_action(below_top, field, mass):
    """Twice the WKB integral at energy below_top under the barrier top."""
    energy = -2 * np.sqrt(WELL * field) - np.asarray(below_top)
    half = np.sqrt(np.maximum(energy**2 - 4 * WELL * field, 0)) / (2 * field)
    middle = -energy / (2 * field)
    radius = middle[:, None] + half[:, None] * np.sin(theta)
    integrand = np.sqrt(field / radius) * (half[:, None] * np.cos(theta))**2
    wave = np.sqrt(2 * mass * const.m_e * const.e) / const.hbar * 1e-9
    return 2 * wave * (integrand @ theta_weights)


curvature = 2 * WELL / top_radius[10]**3 * const.e * 1e18     # J/m^2
barrier_quantum = (const.hbar / const.e
                   * np.sqrt(curvature / (MASS_LIGHT * const.m_e)))
small = 1e-3
action_small = wkb_action([small], fields[10], MASS_LIGHT)[0]
assert abs(action_small / (2 * np.pi * small / barrier_quantum) - 1) < 0.02


def tunnel_gain(field, mass, temp=TEMP):
    kt = K_B * temp
    depth = np.linspace(0, TRAP_DEPTH - 2 * np.sqrt(WELL * field), 801)
    weight = np.exp(depth / kt - wkb_action(depth, field, mass))
    return 1 + simpson(weight, x=depth) / kt


gain_light = np.array([tunnel_gain(f, MASS_LIGHT) for f in fields])
gain_heavy = np.array([tunnel_gain(f, MASS_HEAVY) for f in fields])
classical = np.log(fields) + pf_lowering / KT
tunnel_light = analyse(classical + np.log(gain_light))
tunnel_heavy = analyse(classical + np.log(gain_heavy))
assert tunnel_light[2] < tunnel_heavy[2] < EPS_INF


# Neglected: quadratic field term of the Marcus hopping rate
def ln_marcus(spacing):
    reorganisation = 4 * HOP_BARRIER
    drop = spacing * fields
    forward = np.exp(-(reorganisation - drop)**2 / (4 * reorganisation * KT))
    backward = np.exp(-(reorganisation + drop)**2 / (4 * reorganisation * KT))
    return np.log(forward - backward)


marcus_hop = analyse(ln_marcus(HOP_SPACING))
marcus_tuned = analyse(ln_marcus(tuned_spacing))

# Output
print(f"temperature {TEMP:.0f} K, kT = {KT:.5f} eV")
print(f"field window {10*fields[0]:.2f} to {10*fields[-1]:.2f} MV/cm")
print(f"middle field, shared by both halves: {10*fields[10]:.3f} MV/cm")
print(f"number of field points: {len(fields)}")
print(f"thickness {THICKNESS:.0f} nm, voltage {THICKNESS*fields[0]:.2f} to "
      f"{THICKNESS*fields[-1]:.2f} V")
print(f"eps_inf = {EPS_INF:.1f}, static eps = {EPS_STATIC:.1f} (rough)")
print(f"trap depth {TRAP_DEPTH:.2f} eV, hop barrier {HOP_BARRIER:.2f} eV")
print(f"donor density {DONORS:.1e} cm^-3")
print("acceptors: comp. 1e18, partly comp. 2e14, uncomp. 0 cm^-3")
print(f"q/(pi eps0) = {4*COULOMB:.4f} V nm")
print(f"PF beta = {BETA/np.sqrt(10):.4f} eV (cm/MV)^0.5")
print(f"PF lowering at window ends: {pf_lowering[0]:.4f}, "
      f"{pf_lowering[-1]:.4f} eV")
print(f"Schottky lowering at ends: {sch_lowering[0]:.4f}, "
      f"{sch_lowering[-1]:.4f} eV")
print(f"barrier-top radius at ends: {top_radius[0]:.3f}, "
      f"{top_radius[-1]:.3f} nm")
print(f"allowed eps_app, fast escape: {EPS_INF:.1f} to {4*EPS_INF:.1f}")
print(f"hop spacing {HOP_SPACING:.2f} nm; tuned {tuned_spacing:.3f} nm")
print(f"hop x = qaE/2kT at ends: {HOP_SPACING*fields[0]/(2*KT):.3f}, "
      f"{HOP_SPACING*fields[-1]/(2*KT):.3f}")
print("columns: slope (cm/MV)^0.5, R^2, eps_app full, lower, upper half")
rows = dict(pf_cases)
rows.update({"Schottky": schottky, "hopping": hop, "hopping tuned": tuned,
             "tuned at 300 K": tuned_cool, "PF all directions": sphere,
             "PF+tunnel, light": tunnel_light,
             "PF+tunnel, heavy": tunnel_heavy,
             "Marcus hopping": marcus_hop, "Marcus tuned": marcus_tuned})
for name, (slope, r2, eps, low, high) in rows.items():
    print(f"{name:17s} {slope/np.sqrt(10):7.3f} {r2:.5f} "
          f"{eps:7.2f} {low:7.2f} {high:7.2f}")
print(f"mean-field ratio of the halves: {field_ratio:.3f}")
print(f"fall of eps_app, lower/upper: hopping {hop[3]/hop[4]:.3f}, "
      f"tuned {tuned[3]/tuned[4]:.3f}")
print(f"  Schottky {schottky[3]/schottky[4]:.3f}, "
      f"from its slope law {schottky_fall:.3f}")
print(f"upper limit with all directions: {upper_sphere:.2f}")
print(f"allowed eps_app, lattice follows: {EPS_STATIC:.0f} to "
      f"{4*EPS_STATIC:.0f}")
for label, mass, gain in [("light", MASS_LIGHT, gain_light),
                          ("heavy", MASS_HEAVY, gain_heavy)]:
    speed = np.sqrt(8 * const.k * TEMP / (np.pi * mass * const.m_e))
    escape = top_radius[10] * 1e-9 / speed
    phase = PHONON * const.e / const.hbar * escape
    print(f"{label} mass {mass:.1f} m0: tunnel gain at ends "
          f"{gain[0]:.2f}, {gain[-1]:.2f}")
    print(f"  escape time {escape*1e15:.1f} fs, phonon phase {phase:.2f} rad,"
          f" lattice response {1-np.cos(phase):.3f}")
print(f"longitudinal phonon energy {1e3*PHONON:.0f} meV (rough)")
print(f"evenly spaced wells overlap above {1e21/(2*top_radius[0])**3:.2e} cm^-3")
print(f"site density: hopping {1e21/HOP_SPACING**3:.2e}, "
      f"tuned {1e21/tuned_spacing**3:.2e} cm^-3")
print(f"largest n / band density: {carrier_peak/band_density:.1e}")
print(f"top field / rough breakdown ({BREAKDOWN:.0f} MV/cm): "
      f"{10*fields[-1]/BREAKDOWN:.2f}")
print("OK")
```

Output:

```
temperature 400 K, kT = 0.03447 eV
field window 0.50 to 1.00 MV/cm
middle field, shared by both halves: 0.750 MV/cm
number of field points: 21
thickness 30 nm, voltage 1.50 to 3.00 V
eps_inf = 4.0, static eps = 20.0 (rough)
trap depth 1.00 eV, hop barrier 0.50 eV
donor density 5.0e+18 cm^-3
acceptors: comp. 1e18, partly comp. 2e14, uncomp. 0 cm^-3
q/(pi eps0) = 5.7599 V nm
PF beta = 0.3795 eV (cm/MV)^0.5
PF lowering at window ends: 0.2683, 0.3795 eV
Schottky lowering at ends: 0.1342, 0.1897 eV
barrier-top radius at ends: 2.683, 1.897 nm
allowed eps_app, fast escape: 4.0 to 16.0
hop spacing 2.50 nm; tuned 5.379 nm
hop x = qaE/2kT at ends: 1.813, 3.626
columns: slope (cm/MV)^0.5, R^2, eps_app full, lower, upper half
PF compensated     11.009 1.00000    4.00    4.00    4.00
PF partly comp.     8.391 0.99737    6.89    5.79    8.49
PF uncompensated    5.504 1.00000   16.00   16.00   16.00
Schottky            3.153 0.99878   48.77   55.43   42.97
hopping             3.936 0.99145   31.30   44.53   22.42
hopping tuned      11.009 0.99565    4.00    5.11    3.14
tuned at 300 K     15.461 0.99636    3.61    4.51    2.89
PF all directions   9.969 0.99998    4.88    4.95    4.80
PF+tunnel, light   14.504 0.99910    2.30    2.55    2.04
PF+tunnel, heavy   11.979 0.99998    3.38    3.43    3.32
Marcus hopping      3.356 0.99276   43.05   59.51   31.70
Marcus tuned        8.325 0.99811    6.99    8.23    5.99
mean-field ratio of the halves: 1.400
fall of eps_app, lower/upper: hopping 1.986, tuned 1.627
  Schottky 1.290, from its slope law 1.283
upper limit with all directions: 19.51
allowed eps_app, lattice follows: 20 to 80
light mass 0.2 m0: tunnel gain at ends 2.11, 5.92
  escape time 7.9 fs, phonon phase 0.36 rad, lattice response 0.064
heavy mass 0.8 m0: tunnel gain at ends 1.37, 1.82
  escape time 15.8 fs, phonon phase 0.72 rad, lattice response 0.247
longitudinal phonon energy 30 meV (rough)
evenly spaced wells overlap above 6.47e+18 cm^-3
site density: hopping 6.40e+19, tuned 6.42e+18 cm^-3
largest n / band density: 1.0e-04
top field / rough breakdown (4 MV/cm): 0.25
OK
```
